Dear colleague,

The radius of an oxide precipitate and the radius of the stacking fault that it feeds are tied together by a count of atoms. In the model below, the fault consists of all the silicon self-interstitials that the precipitate emits and no others, and the lattice constant and the oxygen density have assumed values. Readings of both radii then give the number of interstitials emitted for each oxygen atom that joins the precipitate. I call this number the yield $g$. Below I infer $g$ from five pairs of radii, test the growth law on which the inference rests, and follow the errors of the readings through to the result.

## The readings

The values in the table are made up for this exercise and rounded as readings would be. They stand for five isolated precipitates in a Czochralski wafer, grown for different times at 900 °C, each with one faulted loop. The precipitate radius is $r$ and the loop radius is $R$.

| Pair $i$ | $r_i$ (nm) | $R_i$ (nm) |
|---|---|---|
| 1 | 11.8 | 45 |
| 2 | 15.6 | 62 |
| 3 | 20.0 | 96 |
| 4 | 24.7 | 134 |
| 5 | 30.2 | 175 |

Each $r_i$ has a standard deviation $\sigma_r$ = 0.4 nm and each $R_i$ a standard deviation $\sigma_R$ = 2 nm, rounding included. I take these random errors to be Gaussian, of zero mean and independent of one another. Errors that all readings share are treated separately. Every ± denotes one standard deviation, and errors are propagated to first order.

The loop radius needs a convention. The normal of a circular loop on a $\{111\}$ plane makes an angle $\theta$ with the $[001]$ direction, where $\cos\theta=1/\sqrt3$. Projection along $[001]$ leaves the diameter perpendicular to that direction unchanged and shortens the diameter at right angles to it by the factor $\cos\theta$. Your image of the loop is then an ellipse with semi-axes $R$ and $R/\sqrt3$, and the table lists the semi-major axis.

## From the precipitate to the loop

The model has five premises, which also fix the range in which its results hold.

1. The host, which stands for silicon, is a diamond-cubic lattice with an assumed lattice constant $a$ = 0.54 nm.
2. The precipitate is a sphere with a uniform number density $C_p$ of oxygen atoms. This is its density as it sits in the host, and I assume $C_p$ = 4.5 × 10²² cm⁻³ at every size.
3. From zero radius onward, each oxygen atom added to the precipitate releases on average $g$ self-interstitials. The yield is the same for all five precipitates, which share one growth temperature.
4. All emitted interstitials condense in one loop. The loop has no other source and loses no atoms, and the number of interstitials still in transit is set to zero.
5. The loop is a flat, circular, extrinsic Frank loop. It consists of one extra $\{111\}$ double layer, with the areal density of the undistorted lattice, that fills a whole disc of radius $R$. The precipitate does not cut this disc.

Since $a$ and $C_p$ are assumed, the yield inferred below is a parameter of this model.

By premises 2 and 3, the precipitate holds $N_O$ oxygen atoms and has emitted $N_I$ interstitials, with

$$N_O=\frac{4\pi}{3}C_p r^3,\qquad N_I=gN_O. \tag{1}$$

To turn $N_I$ into an area, I need the number of atoms per unit area of a double layer. The diamond lattice is a face-centred cubic lattice with two atoms per lattice point. One $(111)$ plane of lattice points is spanned by the vectors $\tfrac a2[1\bar10]$ and $\tfrac a2[01\bar1]$. Their cross product is $\tfrac{a^2}{4}[111]$, so one mesh has the area $\sqrt3\,a^2/4$. The double layer has two atoms in each mesh, and its areal density is

$$n_A=\frac{2}{\sqrt3\,a^2/4}=\frac{8}{\sqrt3\,a^2}. \tag{2}$$

A count by volume agrees. The Burgers vector $\tfrac a3[111]$ of the Frank loop has the length $a/\sqrt3$, and a slab of that thickness, filled with $8/a^3$ atoms per unit volume, holds $8/(\sqrt3\,a^2)$ atoms per unit area.

Premises 4 and 5 require $\pi R^2n_A=N_I$, that is,

$$\frac{8\pi R^2}{\sqrt3\,a^2}=\frac{4\pi}{3}\,gC_pr^3 .$$

Solving for the loop radius gives

$$R=a\sqrt{\frac{gC_pr^3}{2\sqrt3}}. \tag{3}$$

The area of the fault is proportional to the volume of the precipitate, so $R\propto r^{3/2}$, and doubling $r$ multiplies $R$ by $2\sqrt2$. Neither the growth time nor a diffusion coefficient appears in (3). You can therefore put precipitates of different ages on one curve without knowing how fast they grew.

## The yield from one pair

Equation (3) can be solved for $g$, and each pair of readings then gives an estimate of its own:

$$g_i=\frac{2\sqrt3\,R_i^2}{a^2C_p\,r_i^3}. \tag{4}$$

Because this is a product of powers, I work with the natural logarithm $y_i=\ln g_i$. Errors $\Delta R_i$ and $\Delta r_i$ in the readings change it by

$$\Delta y_i=2\,\frac{\Delta R_i}{R_i}-3\,\frac{\Delta r_i}{r_i}. \tag{5}$$

On squaring and averaging, the cross term drops out because the two errors are independent. The variance of $y_i$ is

$$s_i^2=\left(\frac{2\sigma_R}{R_i}\right)^2+\left(\frac{3\sigma_r}{r_i}\right)^2, \tag{6}$$

and since $\Delta y_i=\Delta g_i/g_i$, the quantity $s_i$ is also the relative standard deviation of $g_i$. The readings give these values:

| Pair $i$ | $g_i$ | $2\sigma_R/R_i$ (%) | $3\sigma_r/r_i$ (%) | $s_i$ (%) |
|---|---|---|---|---|
| 1 | 0.325 | 8.9 | 10.2 | 13.5 |
| 2 | 0.267 | 6.5 | 7.7 | 10.0 |
| 3 | 0.304 | 4.2 | 6.0 | 7.3 |
| 4 | 0.315 | 3.0 | 4.9 | 5.7 |
| 5 | 0.294 | 2.3 | 4.0 | 4.6 |

The precipitate of radius 20.0 nm, taken alone, gives $g$ = 0.304 ± 0.022. In every pair the precipitate radius contributes more to the error than the loop radius, although its error in nanometres is the smaller one. It is the shorter of the two lengths, and it enters (4) with the higher power.

## The yield from all five pairs

To first order, each $y_i$ has the mean $\ln g$. A combination $\sum_i c_iy_i$ has the same mean if $\sum_i c_i=1$, and its variance is $\sum_i c_i^2s_i^2$. Minimising the variance under this constraint with a Lagrange multiplier makes $c_is_i^2$ the same for all $i$. With the weights $w_i=1/s_i^2$ and their sum $W=\sum_i w_i$, the best such combination and its variance are

$$\bar y=\frac1W\sum_i w_iy_i,\qquad \operatorname{Var}\bar y=\frac{1}{W^2}\sum_i w_i^2s_i^2=\frac1W. \tag{7}$$

A bar denotes this weighted mean from here on. I evaluate the weights at the tabulated readings and hold them fixed when I vary the readings. The estimate of the yield is $\hat g=e^{\bar y}$, with the relative random error $W^{-1/2}$ = 3.0 %:

$\hat g$ = 0.300 ± 0.009 (random error).

The largest precipitate carries 42 % of the total weight and the smallest 5 %.

The scatter of the five estimates tests whether one yield serves for all of them. Define

$$\chi^2=\sum_i w_i\,(y_i-\bar y)^2 .$$

With the errors $e_i=y_i-\ln g$, this is $\sum_i w_ie_i^2-W\bar e^{\,2}$. Each of the five terms in the sum has the expectation 1, and by (7) so has the subtracted term. The expectation of $\chi^2$ is therefore 4. For Gaussian errors it follows the chi-squared distribution with four degrees of freedom, whose standard deviation is $\sqrt8$. Your readings give $\chi^2$ = 2.6, within one standard deviation of the expectation, so they are consistent with a single yield.

## Testing the exponent

Suppose that the loop radius follows $R\propto r^p$ with an unknown exponent $p$. Equation (4) then gives $g_i\propto r_i^{2p-3}$, or

$$y_i=A+\beta x_i,\qquad x_i=\ln\frac{r_i}{r_0},\qquad \beta=2p-3, \tag{8}$$

where $A$ is a constant and $r_0$ = 20 nm is a reference radius. The model predicts $\beta=0$. An error in $r_i$ moves $x_i$ as well as $y_i$, and the error of $y_i-\beta x_i$ is $2\Delta R_i/R_i-(3+\beta)\Delta r_i/r_i$. Under the hypothesis $\beta=0$ this reduces to (5), so the weights $w_i$ are the right ones for the test.

I shall need a straight-line fit twice, so I write it for a general abscissa $z$. For any two quantities $z$ and $t$, let

$$S_{zt}=\sum_i w_i\,(z_i-\bar z)(t_i-\bar t).$$

Setting the derivatives of $\sum_i w_i(y_i-A-mz_i)^2$ with respect to the intercept $A$ and the slope $m$ to zero gives

$$m=\frac{S_{zy}}{S_{zz}},\qquad A=\bar y-m\bar z. \tag{9}$$

Since $\sum_i w_i(z_i-\bar z)=0$, the slope is a linear combination of the $y_i$ with the coefficients $w_i(z_i-\bar z)/S_{zz}$. Its variance is the sum of the squared coefficients times $s_i^2$. Its covariance with $\bar y$ is proportional to $\sum_i w_i(z_i-\bar z)$ and vanishes. Hence

$$\operatorname{Var}m=\frac1{S_{zz}},\qquad \operatorname{Var}A=\frac1W+\frac{\bar z^{\,2}}{S_{zz}}. \tag{10}$$

With $z=x$ the slope is $\beta$. The exponent is $p=(3+\beta)/2$, and its standard deviation is $1/(2\sqrt{S_{xx}})$. The readings give $S_{xx}$ = 77.6 and

$p$ = 1.50 ± 0.06,

which agrees with $3/2$ within one standard deviation.

The readings also discriminate against a rival law. If the number of atoms in the loop were proportional to the surface area of the precipitate, $R$ would be proportional to $r$, and $2\ln(R_i/r_i)$ would be constant. This quantity has the variance $(2\sigma_R/R_i)^2+(2\sigma_r/r_i)^2$. Its scatter about its own weighted mean gives $\chi^2$ = 122, again for four degrees of freedom. That is more than ten standard deviations above the expectation, and I reject the rival law.

## Errors that all readings share

**The length scale.** Let all loop radii be read too large by a fraction $\epsilon_R$, and all precipitate radii by a fraction $\epsilon_r$. By (5), every $y_i$ moves by the same amount, so that

$$\Delta\bar y=2\epsilon_R-3\epsilon_r. \tag{11}$$

The differences $y_i-\bar y$ and $x_i-\bar x$ do not change, and neither $\chi^2$ nor $p$ reveals such an error. I assume a standard deviation $\sigma_\epsilon$ = 2 % for a calibration of the length scale. If you measure the two radii with two independent calibrations, (11) gives a relative error in $g$ of $\sqrt{13}\,\sigma_\epsilon$ = 7.2 %. If you measure both with one calibration, then $\epsilon_R=\epsilon_r=\epsilon$, the shift is $-\epsilon$, and the relative error is $\sigma_\epsilon$. A common calibration thus reduces this contribution by the factor $\sqrt{13}$, and I take your readings to have one.

**The edge of the precipitate.** Let your criterion for the edge of the precipitate make every $r_i$ too large by the same length $d$, while the loop radii have no such offset. The true radius is $r_i-d$, and apart from random errors (4) returns

$$y_i=\ln g+3\ln\left(1-\frac{d}{r_i}\right)\simeq\ln g-3d\,u_i,\qquad u_i=\frac1{r_i}, \tag{12}$$

to first order in $d/r_i$. Inserting this into (7) and (9) gives the shifts of the mean and of the exponent:

$$\Delta\bar y=-3d\,\bar u,\qquad \Delta p=-\frac{3d}{2}\,\frac{S_{xu}}{S_{xx}}. \tag{13}$$

Here $1/\bar u$ = 23.2 nm. The sum $S_{xu}$ is negative, because $u$ falls as $x$ rises. A positive offset therefore lowers the inferred yield and raises the inferred exponent.

I assume that $d$ has zero mean and a standard deviation $\sigma_d$ = 0.3 nm. An offset of this size changes $\hat g$ by 3.9 %, which exceeds the random error. It changes $p$ by 0.022, which is less than the standard deviation of $p$. Agreement of the exponent with $3/2$ thus does not exclude an offset that matters for the yield.

You can instead infer $d$ from the readings as a second parameter. Equation (12) is a straight line in $u$ with the intercept $\ln g$ and the slope $-3d$. Equations (9) and (10), with $z=u$ and the weights that belong to $d=0$, give

$d$ = -0.05 ± 0.75 nm and $g$ = 0.298 ± 0.030.

The offset is consistent with zero, but the relative random error of the yield has grown to 10.2 %, more than three times its former value. The increase is the term $\bar u^2/S_{uu}$ in (10): the intercept lies at $u=0$, outside the interval that the readings cover. Since the fit fixes $d$ less closely than the assumed $\sigma_d$, I keep the estimate (7) and enter $3\sigma_d\bar u$ as a shared error.

**The assumed constants.** By (4), errors in the two constants shift the mean by

$$\Delta\bar y=-2\,\frac{\Delta a}{a}-\frac{\Delta C_p}{C_p}.$$

I treat $a$ as fixed and assign to $C_p$ an assumed relative standard deviation $\sigma_C/C_p$ = 5 %.

**The sum.** I take the random errors, the calibration, the edge offset and the error of $C_p$ to be independent, so that their variances add:

$$\left(\frac{\sigma_g}{\hat g}\right)^2=\frac1W+\sigma_\epsilon^2+(3\sigma_d\,\bar u)^2+\left(\frac{\sigma_C}{C_p}\right)^2. \tag{14}$$

| Source | Relative error of $g$ (%) |
|---|---|
| Random errors of the radii | 3.0 |
| Common length scale | 2.0 |
| Edge of the precipitate | 3.9 |
| Oxygen density $C_p$ | 5.0 |
| Total, from (14) | 7.3 |

If you measure $n$ such sets of five precipitates, with the same sizes and the same shared errors, and keep the estimate (7) for every $n$, the first term in (14) is divided by $n$ and the others stay. The total error of this estimate then falls from 7.3 % toward a limit of 6.6 %. The largest single term is that of the oxygen density, which does not depend on the readings at all.

## Two premises that the inferred yield depends on

**The position of the precipitate.** Replace the full disc of premise 5 by a loop centred on the precipitate. The extra double layer then fills an annulus of area $\pi(R^2-r^2)$, and $R_i^2$ in (4) becomes $R_i^2-r_i^2$. Each $y_i$ changes by $\ln(1-r_i^2/R_i^2)$. With the same weights, the estimate becomes 0.288 in place of 0.300. The difference exceeds the random error, so at this precision your record of each pair has to include whether the precipitate lies within the fault.

**The capture of the interstitials.** Relax premise 4 so that a constant fraction $f$ of the interstitials reaches the loop, with $0<f\le1$. The balance becomes $\pi R^2n_A=fgN_O$, and $g$ in (3) is replaced by $fg$. The exponent remains $3/2$. Pairs of radii then determine the product $fgC_pa^2$, and no number of them separates its factors. With $a$ and $C_p$ as assumed, $\hat g$ estimates $fg$, which is a lower bound on $g$.

A count of lattice sites gives an upper bound. Give the model oxide the composition SiO₂, let it take its silicon from the host, and let no vacancies take part. For each oxygen atom, half a host atom enters the oxide and $g$ host atoms leave as interstitials. The sites given up by these atoms had the total volume $(\tfrac12+g)N_Oa^3/8$. Require the precipitate, whose volume is $N_O/C_p$, to be at least as large as that volume. Then

$$g\le g_{\max}=\frac{8}{a^3C_p}-\frac12. \tag{15}$$

The assumed constants give $g_{\max}$ = 0.629. At the central values, and without the premise of complete capture, the yield lies between 0.30 and 0.63. The captured fraction is then at least $\hat g/g_{\max}$ = 0.48.

## The result

Under the five premises, and with all the errors in (14), the readings at 900 °C give the model a yield of

**$g$ = 0.300 ± 0.022 self-interstitials per oxygen atom.**

By (1), a precipitate of radius $r_0$ = 20 nm holds 1.5 × 10⁶ oxygen atoms and has emitted 4.5 × 10⁵ interstitials. Its loop radius $R_0$ follows from inserting $\hat g$ into (3). The constants $a$ and $C_p$ cancel against those in (4), which leaves

$$R_0=\prod_i\left[R_i\left(\frac{r_0}{r_i}\right)^{3/2}\right]^{w_i/W}.$$

The predicted radius is thus independent of both assumed constants. Since $R_0\propto\sqrt{\hat g}$, its relative random error is $1/(2\sqrt W)$, half that of the yield. The stacking fault fed by this precipitate has the radius $R_0$ = 95.3 ± 1.4 nm (random error).

With best regards